\section*{Dissolving gold in iodide and triiodide despite a negative standard cell voltage}

\section*{Question}

I am trying to understand why a solution of iodine in potassium iodide can etch gold. I was given two standard reduction potentials at room temperature: $0.578\,\mathrm{V}$ for diiodoaurate to gold, and $0.536\,\mathrm{V}$ for triiodide to iodide.

Gold has the higher potential, so when I make gold the electrode that is oxidised I get $0.536-0.578=-0.042\,\mathrm{V}$. A negative cell voltage should mean that the reaction does not go. Yet the exercise asks for the equilibrium constant and then for compositions at which the gold dissolves anyway.

I have three difficulties. Should the gold potential be doubled, since two gold atoms are needed for each triiodide? How can a reaction with a negative voltage proceed at all? And if it can, how do I find the compositions, and how much gold would a real bath take up before it stops?

\section*{Answer}

Your $-0.042\,\mathrm{V}$ is correct, but it is the standard value, defined for a solution in which every dissolved species has unit activity. The voltage in an etching bath depends on the activities actually present, and it can be positive. The sign of that actual voltage decides the direction.

\subsection*{The balanced reaction}

The two potentials belong to the reductions
\begin{align}
\mathrm{AuI_2^-}+e^- &\rightarrow \mathrm{Au(s)}+2\,\mathrm{I^-}, & E^\circ_{\mathrm{Au}}&=0.578\,\mathrm{V},\\
\mathrm{I_3^-}+2e^- &\rightarrow 3\,\mathrm{I^-}, & E^\circ_{\mathrm{ox}}&=0.536\,\mathrm{V}.
\end{align}
To dissolve gold, the first must run backwards. It releases one electron per gold atom, while triiodide takes up two, so we double the reversed gold reaction:
\begin{equation}
2\,\mathrm{Au(s)}+4\,\mathrm{I^-}\rightarrow 2\,\mathrm{AuI_2^-}+2e^- .
\end{equation}
Adding the triiodide reduction cancels the electrons and three of the four iodide ions:
\begin{equation}
2\,\mathrm{Au(s)}+\mathrm{I_3^-}+\mathrm{I^-}\rightarrow 2\,\mathrm{AuI_2^-}.
\label{eq:reaction}
\end{equation}
Each side has two gold atoms, four iodine atoms and charge $-2$.

The potential is not doubled. A potential is a Gibbs energy per unit of charge. Doubling the reaction doubles both the Gibbs energy and the charge transferred, and their ratio stays the same. Hence
\begin{equation}
E^\circ=E^\circ_{\mathrm{ox}}-E^\circ_{\mathrm{Au}}=0.536\,\mathrm{V}-0.578\,\mathrm{V}=-0.042\,\mathrm{V}.
\end{equation}

\subsection*{The equilibrium constant}

For two moles of electrons the standard reaction Gibbs energy is
\begin{equation}
\Delta G^\circ=-2FE^\circ=+8.10\,\mathrm{kJ/mol},
\end{equation}
where $F$ is the Faraday constant. Since also $\Delta G^\circ=-RT\ln K$, equating the two expressions and dividing by $-RT$ gives
\begin{equation}
\ln K=\frac{2FE^\circ}{RT}.
\end{equation}
At $T=298.15\,\mathrm{K}$, $RT/F=25.693\,\mathrm{mV}$, so
\begin{equation}
\ln K=\frac{2(-42\,\mathrm{mV})}{25.693\,\mathrm{mV}}=-3.269,
\qquad K=0.038 .
\label{eq:K}
\end{equation}

This constant belongs to the reaction as written in \eqref{eq:reaction}. If you write it for one gold atom, all stoichiometric numbers are halved and the constant becomes $\sqrt K=0.195$. The physical prediction is the same, provided that the constant and the activity quotient refer to the same equation.

A constant below one does not forbid the reaction. It says that at equilibrium the product term is smaller than the reactant term.

\subsection*{The voltage at an arbitrary composition}

Let $a_{\mathrm{Au}}$, $a_3$ and $a_1$ be the activities of $\mathrm{AuI_2^-}$, $\mathrm{I_3^-}$ and $\mathrm{I^-}$. Pure solid gold has unit activity. The Nernst equation for each reduction is
\begin{align}
E_{\mathrm{Au}}&=E^\circ_{\mathrm{Au}}+\frac{RT}{F}\ln\frac{a_{\mathrm{Au}}}{a_1^2},\\
E_{\mathrm{ox}}&=E^\circ_{\mathrm{ox}}+\frac{RT}{2F}\ln\frac{a_3}{a_1^3}.
\end{align}
To subtract them, write the gold logarithm with the prefactor $RT/2F$, which squares its argument:
\begin{equation}
\frac{RT}{F}\ln\frac{a_{\mathrm{Au}}}{a_1^2}
=\frac{RT}{2F}\ln\frac{a_{\mathrm{Au}}^2}{a_1^4}.
\end{equation}
The cell voltage in the direction of dissolution is then
\begin{align}
E&=E_{\mathrm{ox}}-E_{\mathrm{Au}}
=E^\circ+\frac{RT}{2F}\left[\ln\frac{a_3}{a_1^3}-\ln\frac{a_{\mathrm{Au}}^2}{a_1^4}\right]\nonumber\\
&=E^\circ+\frac{RT}{2F}\ln\frac{a_3a_1}{a_{\mathrm{Au}}^2}
=E^\circ-\frac{RT}{2F}\ln Q,
\qquad Q=\frac{a_{\mathrm{Au}}^2}{a_3a_1}.
\label{eq:E}
\end{align}
Substituting $E^\circ=(RT/2F)\ln K$ gives
\begin{equation}
E=\frac{RT}{2F}\ln\frac{K}{Q}.
\end{equation}
The prefactor is positive, so $E>0$ when $Q<K$. Multiplying by the positive product $a_3a_1$ and taking the positive square root, we obtain the condition for dissolution:
\begin{equation}
a_{\mathrm{Au}}^2<K\,a_3a_1
\quad\Longleftrightarrow\quad
a_{\mathrm{Au}}<0.195\sqrt{a_3a_1}.
\label{eq:criterion}
\end{equation}
The dissolved gold must have an activity below about one fifth of the geometric mean of the two reagent activities. At unit activities $Q=1>K$, and gold deposits; this is your negative standard voltage.

Two consequences follow. First, if both reagents are present and $a_{\mathrm{Au}}\to0$, then $Q\to0$ and $E$ grows without bound, though only logarithmically. A gold-free bath therefore has a driving force to dissolve some gold, whatever the sign of $E^\circ$. The standard voltage affects how much, not whether the first trace can dissolve.

Second, extra iodide helps even though it lowers the potential of the triiodide electrode. At fixed $a_3$ and $a_{\mathrm{Au}}$, increasing $\ln a_1$ by one lowers $E_{\mathrm{ox}}$ by $3RT/2F$, but lowers $E_{\mathrm{Au}}$ by $2RT/F$. The difference rises by $RT/2F$. Iodide stabilises the gold complex by more than it weakens the oxidant.

\subsection*{From activities to concentrations}

I now replace each activity by the concentration divided by $1\,\mathrm{M}$. At these salt concentrations the individual activity coefficients need not be close to one, but the quotient contains only
\begin{equation}
\frac{\gamma_{\mathrm{Au}}^2}{\gamma_3\gamma_1}.
\end{equation}
All three ions have charge $-1$. In a Debye--H\"uckel description that depends only on charge and ionic strength, the three coefficients are equal and this ratio is one. Differences in ion size and specific interactions need not cancel; their possible effect is estimated below.

Within the concentration approximation, diluting all solutes by the same factor $s$ multiplies both the numerator and the denominator of $Q$ by $s^2$. The voltage does not change. As long as the triiodide stays intact, dilution by itself therefore cannot reverse the reaction; the proportions have to change. Very strong dilution does change them, because triiodide then splits into iodine and iodide. In an iodide-rich bath this lowers the voltage, and a bath that was close to balance can change direction.

\subsection*{Three compositions}

Take an iodide-rich bath with little iodine, made with $1.00\,\mathrm{M}$ KI and $0.020\,\mathrm{M}$ $\mathrm{I_2}$. If all the iodine binds one iodide each, the fresh bath contains
\begin{equation}
c_3=0.020\,\mathrm{M},\qquad c_1=1.00-0.020=0.980\,\mathrm{M}.
\end{equation}
Hold these two concentrations fixed and vary only the concentration of $\mathrm{AuI_2^-}$, supplied as a dissolved salt. The triiodide electrode then stays at $0.4865\,\mathrm{V}$.

With $0.001\,\mathrm{M}$ dissolved gold,
\begin{equation}
Q=\frac{(0.001)^2}{0.020\times0.980}=5.10\times10^{-5},
\end{equation}
and \eqref{eq:E} gives
\begin{equation}
E=-42\,\mathrm{mV}-\frac{25.693\,\mathrm{mV}}{2}\ln(5.10\times10^{-5})=+85\,\mathrm{mV}.
\end{equation}
Gold dissolves. In terms of electrodes, the gold potential has fallen from its standard $0.578\,\mathrm{V}$ to $0.4016\,\mathrm{V}$, below that of triiodide.

The balance point is
\begin{equation}
c_{\mathrm{Au}}=\sqrt{0.03803\times0.020\times0.980}=0.0273\,\mathrm{M}.
\end{equation}
Here both electrodes are at $0.4865\,\mathrm{V}$ and the net driving force vanishes. With $0.040\,\mathrm{M}$ dissolved gold, $Q=0.0816$ exceeds $K$, the voltage is $-9.8\,\mathrm{mV}$, and deposition is favoured. All three cases have the same negative $E^\circ$.

\subsection*{How much gold a closed bath can take up}

The value $0.0273\,\mathrm{M}$ assumes that the reagents are held constant. In a closed bath they are consumed. Start without dissolved gold and let $x$ be the concentration of triiodide used. By \eqref{eq:reaction},
\begin{equation}
[\mathrm{AuI_2^-}]=2x,\qquad [\mathrm{I_3^-}]=c_3-x,\qquad [\mathrm{I^-}]=c_1-x.
\end{equation}
With enough gold present to reach equilibrium, $Q=K$ becomes
\begin{equation}
4x^2=K(c_3-x)(c_1-x).
\end{equation}
Expanding the right side and collecting powers of $x$,
\begin{equation}
(4-K)x^2+K(c_1+c_3)x-Kc_1c_3=0,
\end{equation}
where concentrations are numbers in units of $1\,\mathrm{M}$. Because $0<K<4$, the product of the roots is negative, so there is one positive root:
\begin{equation}
x=\frac{-K(c_1+c_3)+\sqrt{K^2(c_1+c_3)^2+4(4-K)Kc_1c_3}}{2(4-K)}.
\end{equation}
It is smaller than both $c_1$ and $c_3$: the quadratic is negative at $x=0$, and equals $4x^2>0$ when either reagent is exhausted, so it crosses zero before that point.

Here $c_1+c_3=1.00$ and $c_1c_3=0.0196$, which gives
\begin{equation}
x=0.00973\,\mathrm{M},\qquad [\mathrm{AuI_2^-}]=2x=0.0195\,\mathrm{M}.
\end{equation}
This is $3.83\,\mathrm{g/L}$ of gold. The bath has used 48.7\% of its triiodide, a large fraction for a reaction with $K=0.038$.

The reason is the excess of iodide. Let $f=x/c_3$ be the fraction of triiodide used. For $c_1\gg c_3$, the iodide concentration remains close to $c_1$, and dividing the equilibrium equation by $4c_3^2(1-f)$ gives
\begin{equation}
\frac{f^2}{1-f}\approx\frac{Kc_1}{4c_3}.
\end{equation}
If the right side is large, $f\to1$ and nearly all the triiodide is used. If it is small, $f\approx\sqrt{Kc_1/4c_3}$ and most of it remains. For our bath the right side is $0.47$, between the two limits, and the approximate equation gives $f\approx0.49$. At fixed iodide, adding triiodide raises the total gold capacity but lowers the fraction of oxidant used.

For an engineering scale, consider a $0.5\,\mathrm{\mu m}$ gold film covering a $100\,\mathrm{mm}$ wafer. Its area is $78.54\,\mathrm{cm^2}$. With density $19.3\,\mathrm{g/cm^3}$ and molar mass $197\,\mathrm{g/mol}$,
\begin{align}
m&=78.54\times(0.5\times10^{-4})\times19.3\,\mathrm{g}=75.8\,\mathrm{mg},\\
n&=\frac{75.8\,\mathrm{mg}}{197\,\mathrm{g/mol}}=0.385\,\mathrm{mmol}.
\end{align}
The smallest bath volume in this model is
\begin{equation}
V=\frac{0.385\,\mathrm{mmol}}{0.01946\,\mathrm{mol/L}}=19.8\,\mathrm{mL}.
\end{equation}
At that volume the driving voltage reaches zero just as the last gold dissolves. A larger bath is needed to keep a positive voltage to the end.

\subsection*{Can solid gold iodide get in the way?}

The criterion concerns gold and its dissolved complex. Solid $\mathrm{AuI}$ may also form on the surface:
\begin{equation}
2\,\mathrm{Au(s)}+\mathrm{I_3^-}\rightarrow2\,\mathrm{AuI(s)}+\mathrm{I^-}.
\end{equation}
For the reduction $\mathrm{AuI}+e^-\rightarrow\mathrm{Au}+\mathrm{I^-}$, take a rough potential of $0.50\,\mathrm{V}$. The film reaction then has standard voltage $0.536-0.50=+0.036\,\mathrm{V}$. Its quotient is $[\mathrm{I^-}]/[\mathrm{I_3^-}]$, so film formation is favoured when
\begin{equation}
\frac{[\mathrm{I^-}]}{[\mathrm{I_3^-}]}<\exp\left(\frac{2\times36\,\mathrm{mV}}{25.693\,\mathrm{mV}}\right)=16.5 .
\end{equation}
If the rough potential is $10\,\mathrm{mV}$ lower, the limit rises to $35.9$. Our ratio is $49$ when fresh and $94.5$ at equilibrium, so the bath stays on the film-free side in both cases. This is why I chose so much iodide. The margin is still small: the fresh bath reaches the film limit if the $\mathrm{AuI}$ potential is $0.536\,\mathrm{V}-(RT/2F)\ln 49=0.486\,\mathrm{V}$, only $14\,\mathrm{mV}$ below the rough value. For a real bath, that potential would have to be known more accurately to exclude a film.

There is a matching limit on the solution. Combining reduction of $\mathrm{AuI}$ with oxidation of gold to $\mathrm{AuI_2^-}$ gives
\begin{equation}
\mathrm{AuI(s)}+\mathrm{I^-}\rightarrow\mathrm{AuI_2^-},\qquad
\frac{[\mathrm{AuI_2^-}]}{[\mathrm{I^-}]}=\exp\left(\frac{500-578}{25.693}\right)=0.048
\end{equation}
at saturation. The final closed bath has a ratio of $0.020$. The $0.040\,\mathrm{M}$ deposition example has $0.041$, close enough to the limit that lowering the rough $\mathrm{AuI}$ potential by $10\,\mathrm{mV}$ would make it supersaturated.

\subsection*{Other species and the accuracy of the result}

Some iodine remains as free $\mathrm{I_2}$, and some gold is oxidised further to $\mathrm{AuI_4^-}$. I estimated both using a rough triiodide formation constant of $700\,\mathrm{M^{-1}}$ and a rough three-electron potential of $0.56\,\mathrm{V}$ for $\mathrm{AuI_4^-}/\mathrm{Au}$. Solving these equilibria together gives $1.5\times10^{-5}\,\mathrm{M}$ free iodine and $6.3\times10^{-5}\,\mathrm{M}$ $\mathrm{AuI_4^-}$. Total dissolved gold remains $0.0195\,\mathrm{M}$, also when the $\mathrm{AuI_4^-}$ potential is lowered by $10\,\mathrm{mV}$.

The total is this insensitive because $\mathrm{AuI_4^-}$ takes three oxidising equivalents per gold atom and so leaves less triiodide for making $\mathrm{AuI_2^-}$. Write $u=[\mathrm{AuI_2^-}]$, $t=[\mathrm{I_3^-}]$ and $y=[\mathrm{AuI_4^-}]$. Conservation of oxidising equivalents, with free iodine neglected, reads $2t+u+3y=2c_3$. A small $y$ therefore changes $t$ by $\delta t=-(\delta u+3y)/2$. At nearly constant iodide, $u^2\propto t$, so $\delta u=(u/2t)\,\delta t$. Eliminating $\delta t$,
\begin{equation}
\delta u=-\frac{3r}{1+r}\,y,\qquad r=\frac{u}{4t}=\frac{0.01946}{4\times0.01027}=0.474,
\end{equation}
which gives $\delta u\approx-0.96\,y$. Nearly one $\mathrm{AuI_2^-}$ is lost for each $\mathrm{AuI_4^-}$ formed. This near cancellation belongs to the present composition and is not a general rule.

The standard cell voltage matters more, because it sets the amount of the main product, $\mathrm{AuI_2^-}$, through $K=\exp(2FE^\circ/RT)$. Within the $10\,\mathrm{mV}$ shift tried above, the $\mathrm{AuI_4^-}$ potential affects only a minor species, whose effect on the total nearly cancels here. A shift of $5\,\mathrm{mV}$ in the standard cell voltage changes $K$ by a factor of $1.48$. Ion-specific activity coefficients would give about the same factor if $\gamma_{\mathrm{Au}}$ were 10\% above a common value and $\gamma_3$ and $\gamma_1$ were 10\% below it, or the reverse. The closed-bath capacity then lies at $0.0170\,\mathrm{M}$ for a shift of $-5\,\mathrm{mV}$ and $0.0221\,\mathrm{M}$ for $+5\,\mathrm{mV}$, about 13\% either side of the central value. If the error is no larger than this, the estimate for a real bath is about $0.02\,\mathrm{M}$; a shift of $10\,\mathrm{mV}$ either way would widen the range to about $0.015$--$0.025\,\mathrm{M}$. Higher polyiodides are not included. If triiodide binds a further iodide to give $\mathrm{I_4^{2-}}$ with an assumed constant of $0.1$--$0.2\,\mathrm{M^{-1}}$, the capacity drops by 3--6\%, to about $0.018$--$0.019\,\mathrm{M}$. In any case, the further digits of $0.0195\,\mathrm{M}$ are useful only for following the arithmetic.

\subsection*{Comparison with a practical etch}

The example is weak in iodine compared with a stronger etch of, roughly, $0.6\,\mathrm{M}$ KI and $0.1\,\mathrm{M}$ $\mathrm{I_2}$. That mixture has about $0.5\,\mathrm{M}$ iodide and $0.1\,\mathrm{M}$ triiodide, a ratio of $5$. It lies below the estimated film limit of $16.5$, so the assumption of a bare gold surface may fail there. This does not show that etching stops: a film can itself dissolve in iodide while the solution is unsaturated. It does mean that, with the rough potential of $0.50\,\mathrm{V}$, the simple capacity formula should not be applied to that mixture without including solid $\mathrm{AuI}$. This conclusion is sensitive to that potential: the film limit falls to $5$ at $0.536\,\mathrm{V}-(RT/2F)\ln 5=0.515\,\mathrm{V}$, so a value only $15\,\mathrm{mV}$ higher would put this mixture on the film-free side as well.

Nothing here predicts an etch rate. Transport to the surface and the surface reactions determine how fast gold is removed, and slow oxidation of iodide by air can change the composition of an open bath. The voltage settles the direction: for your two potentials, look for solutions with $[\mathrm{AuI_2^-}]$ below $0.195\sqrt{[\mathrm{I_3^-}][\mathrm{I^-}]}$, and keep iodide in sufficient excess to avoid the solid film. The numerical output below lists the values for this bath.

\section*{Values computed for the example and the checks}
\begin{verbatim}
Temperature: 298.15 K
RT/F: 25.693 mV
E standard, AuI2-/Au: 0.578 V
E standard, I3-/I-: 0.536 V
Standard cell voltage: -0.042 V
Standard reaction Gibbs energy: 8.10 kJ/mol
ln K: -3.2694
K, two-electron reaction: 0.03803
sqrt(K), one-electron reaction: 0.1950
KI added: 1.00 M; I2 added: 0.020 M
Fresh I3-: 0.020 M; fresh I-: 0.980 M
Equilibrium AuI2- at fixed I3-, I-: 0.02730 M
AuI2- 0.00100 M: Q = 5.102e-05, cell = 84.96 mV
  gold electrode: 0.4016 V
AuI2- 0.02730 M: Q = 3.803e-02, cell = 0.00 mV
  gold electrode: 0.4865 V
AuI2- 0.04000 M: Q = 8.163e-02, cell = -9.81 mV
  gold electrode: 0.4963 V
Triiodide electrode: 0.4865 V
Closed bath, extent x: 0.00973 M
Closed bath, dissolved gold: 0.01946 M
Closed bath, dissolved gold: 3.83 g/L
Closed bath, I3- left: 0.01027 M
Closed bath, I- left: 0.97027 M
Fraction of I3- used: 48.7 %
Film: 0.5 um on 100 mm wafer
Gold density 19.3 g/cm3, molar mass 197 g/mol
Film area: 78.54 cm2; gold mass: 75.8 mg
Gold amount: 0.3847 mmol
Smallest bath volume: 19.8 mL
Rough I3- formation constant: 700 per M
Rough E standard, AuI4-/Au: 0.56 V
Full model, free I2: 1.50e-05 M
Full model, AuI4-: 6.34e-05 M
Full model, total gold: 0.01946 M
Same, AuI4- potential 10 mV lower: 0.01946 M
Rough E standard, AuI/Au: 0.50 V
AuI film if [I-]/[I3-] below: 16.5
Same limit, potential 10 mV lower: 35.9
[I-]/[I3-], fresh: 49.0; final: 94.5
[I-]/[I3-], 0.6 M KI + 0.1 M I2: 5.0
Largest [AuI2-]/[I-] over AuI: 0.0480
[AuI2-]/[I-], final bath: 0.0201
[AuI2-]/[I-], 0.040 M case: 0.0408
Factor in K for 5 mV: 1.476
Dissolved gold, cell -5 mV: 0.01698 M
Dissolved gold, cell +5 mV: 0.02208 M
\end{verbatim}
